**Mean-field pairing in small metal particles: two thresholds**

Dear colleague,

Your indium particles sit in the pores of a silica glass film between two metal lines of a chip. For a model particle of that kind, mean-field pairing at $T=0$ ends when the level spacing $d$ reaches a fixed multiple of the bulk gap $\Delta_0$. This is the Anderson criterion, and the multiple depends on the parity of the electron number $N$:

$$d_{\rm even}=2e^{\gamma}\Delta_0=3.56\,\Delta_0,\qquad d_{\rm odd}=\tfrac12 e^{\gamma}\Delta_0=0.891\,\Delta_0 ,$$

where $\gamma$ is Euler's constant. Below are two derivations.

## The model

Let $N_0$ be the density of states per spin and volume, and $\mathrm{Vol}$ the particle volume. The levels are equally spaced by $d=1/(N_0\mathrm{Vol})$, and each holds two electrons of opposite spin. Energies $\varepsilon_j$ are measured from the chemical potential. With $b_j=c_{j\downarrow}c_{j\uparrow}$ and $B=\sum_j b_j$,

$$H=\sum_{j\sigma}\varepsilon_j c^\dagger_{j\sigma}c_{j\sigma}-g\,B^\dagger B,\qquad g=\lambda d .$$

The sums run over a window $|\varepsilon_j|<\omega_c$ whose edges lie midway between levels.

* **Even $N$:** $\varepsilon=\pm(n+\tfrac12)d$ with $n=0,\dots,M-1$, so $\omega_c=Md$.
* **Odd $N$:** $\varepsilon=nd$ with $n=-M,\dots,M$, so $\omega_c=(M+\tfrac12)d$. One electron sits alone at $\varepsilon=0$. Both $b_0$ and $b_0^\dagger$ give zero on this singly occupied level, so it is blocked and drops out of the pairing.

A prime on a sum means that the blocked level is left out. The remaining levels are symmetric about zero and half filled on average, which fixes the chemical potential for every $\Delta>0$. I keep the same value at $\Delta=0$.

The bulk sample has the same $\lambda$ and $\omega_c$, but $d\to0$. I hold $\Delta_0$ and $d$ fixed and let $M\to\infty$; $\lambda$ follows from $\Delta_0$ and $\omega_c$.

## First derivation: trial state and level sum

Take the product state $\prod'_j(u_j+v_jb_j^\dagger)|0\rangle$, times the lone electron if $N$ is odd, with $u_j=\cos\varphi_j$ and $v_j=\sin\varphi_j$. In this state

$$\langle B^\dagger B\rangle=\Big(\sum\nolimits_j' u_jv_j\Big)^2+\sum\nolimits_j' v_j^4 .$$

The mean-field convention drops the last sum. The energy is then

$$\sum\nolimits_j' 2\varepsilon_j\sin^2\varphi_j-g\Big(\tfrac12\sum\nolimits_j'\sin2\varphi_j\Big)^2 .$$

Define $\Delta=g\sum_j'u_jv_j$. Setting the derivative with respect to $\varphi_j$ to zero gives $\varepsilon_j\sin2\varphi_j=\Delta\cos2\varphi_j$. The branch of lower energy has $\sin2\varphi_j=\Delta/E_j$, with $E_j=\sqrt{\varepsilon_j^2+\Delta^2}$. Hence $u_jv_j=\Delta/2E_j$, and for $\Delta\neq0$

$$\frac1\lambda=d\sum\nolimits_j'\frac{1}{2E_j}.$$

The right side falls strictly as $\Delta$ grows, and it tends to zero. A solution with $\Delta>0$ therefore exists if and only if the right side at $\Delta=0$ exceeds $1/\lambda$. In the bulk the sum becomes an integral:

$$\frac1\lambda=\int_0^{\omega_c}\frac{d\varepsilon}{\sqrt{\varepsilon^2+\Delta_0^2}}=\operatorname{arsinh}\frac{\omega_c}{\Delta_0}.$$

Let $H_M=\sum_{n=1}^M 1/n=\ln M+\gamma+o(1)$, and let $\psi$ be the digamma function, with $\psi(\tfrac12)=-\gamma-\ln4$ and $\psi(M+\tfrac12)=\ln M+o(1)$. At $\Delta=0$ the levels at $\pm\varepsilon$ contribute equally, so the two sums are

$$S_{\rm even}=\sum_{n=0}^{M-1}\frac1{n+\frac12}=\psi(M+\tfrac12)-\psi(\tfrac12)=\ln(4e^\gamma M)+o(1),$$

$$S_{\rm odd}=\sum_{n=1}^{M}\frac1n=H_M=\ln(e^\gamma M)+o(1).$$

The condition $S>\operatorname{arsinh}(\omega_c/\Delta_0)$ can be solved for $d$. A gap exists for

$$\frac{d}{\Delta_0}<\frac{\sinh S_{\rm even}}{M}\quad\text{(even)},\qquad \frac{d}{\Delta_0}<\frac{\sinh S_{\rm odd}}{M+\frac12}\quad\text{(odd)}.$$

Since $\sinh S\to e^S/2$ for large $S$, the right sides tend to $2e^\gamma$ and $e^\gamma/2$. These are the two thresholds.

## Second derivation: energy bound and frequency integral

This route uses neither the trial state nor the harmonic sum. For any real $\Delta$, the operator $g(B-\Delta/g)^\dagger(B-\Delta/g)$ is non-negative. Therefore

$$-gB^\dagger B\le\frac{\Delta^2}{g}-\Delta(B+B^\dagger).$$

With the right side in place of the interaction, the levels decouple. In the basis (empty, pair), an unblocked level has the matrix

$$\begin{pmatrix}0&-\Delta\\-\Delta&2\varepsilon_j\end{pmatrix},$$

whose lower eigenvalue is $\varepsilon_j-E_j$. The lowest energy of $H$ with the given blocking thus lies at or below

$$W(\Delta)=\frac{\Delta^2}{g}+\sum\nolimits_j'(\varepsilon_j-E_j),\qquad \frac{dW}{d(\Delta^2)}=\frac1g-\sum\nolimits_j'\frac1{2E_j}.$$

This derivative increases with $\Delta^2$. The best bound therefore has $\Delta>0$ if and only if the derivative is negative at $\Delta=0$. Minimising the bulk form of $W$ expresses $1/\lambda$ through $\Delta_0$, and the condition becomes $J>0$ with

$$J=\lim_{\omega_c\to\infty}\left[\sum\nolimits_j'\frac{d}{2|\varepsilon_j|}-\int_{-\omega_c}^{\omega_c}\frac{d\varepsilon}{2\sqrt{\varepsilon^2+\Delta_0^2}}\right].$$

Now write $\dfrac1{2a}=\dfrac1\pi\displaystyle\int_0^\infty\frac{d\omega}{\omega^2+a^2}$ in both terms and extend the level sum and the energy integral to all energies. The midpoint rule bounds the part added outside the window, after integration over $\omega$, by a constant times $(d^2+\Delta_0^2)/\omega_c^2$, which vanishes in the limit. The partial-fraction series of $\tanh$ and $\coth$ give

$$\sum_j\frac{d}{\omega^2+\varepsilon_j^2}=\frac\pi\omega\tanh\frac{\pi\omega}d\ \text{(even)},\qquad \sum\nolimits_j'\frac{d}{\omega^2+\varepsilon_j^2}=\frac\pi\omega\coth\frac{\pi\omega}d-\frac d{\omega^2}\ \text{(odd)}.$$

The subtracted term is the blocked level. With $x=\pi\omega/d$,

$$J=\int_0^\infty d\omega\left[\frac{F(x)}{\omega}-\frac1{\sqrt{\omega^2+\Delta_0^2}}\right],\qquad F_{\rm even}=\tanh x,\quad F_{\rm odd}=\coth x-\frac1x .$$

One integral is needed, $I(X)=\int_0^X F_{\rm odd}(x)\,dx/x$. As $F_{\rm odd}\to1$ with a remainder that falls as $1/x$, $I(X)=\ln X+C+o(1)$. To find $C$, use the continued Mellin transform of $1/(e^x-1)$, valid for $-1<s<0$:

$$\int_0^\infty x^{s-1}F_{\rm odd}(x)\,dx=2^{1-s}\,\Gamma(s)\,\zeta(s).$$

As $s\to0^-$ the left side is $-1/s+C+o(1)$. On the right, $\Gamma(s)=1/s-\gamma+\dots$ and $\zeta(s)=-\tfrac12(1+s\ln2\pi+\dots)$ give $-1/s+\gamma-\ln\pi+o(1)$. So $C=\gamma-\ln\pi$.

The identity $\tanh x=2\coth2x-\coth x$ then yields the even integral:

$$\int_0^X\frac{\tanh x}{x}\,dx=2I(2X)-I(X)=\ln\frac{4e^\gamma X}{\pi}+o(1).$$

Cut the $\omega$ integral at $\Omega$, so that $X=\pi\Omega/d$. The subtracted part is $\operatorname{arsinh}(\Omega/\Delta_0)=\ln(2\Omega/\Delta_0)+o(1)$. For $\Omega\to\infty$,

$$J_{\rm even}=\ln\frac{2e^\gamma\Delta_0}{d},\qquad J_{\rm odd}=\ln\left(\frac{e^\gamma}{2}\,\frac{\Delta_0}{d}\right).$$

Each changes sign at the threshold found before.

## Sizes for a model particle

For a sphere of diameter $D$, $\mathrm{Vol}=\pi D^3/6$, so the threshold diameter is $D_c=[6/(\pi N_0d_c)]^{1/3}$, where $d_c$ is the threshold spacing for the parity in question. I assume $\Delta_0=0.5$ meV and $N_0=10^{22}$ eV$^{-1}$ cm$^{-3}$. The sizes below belong to this model, not to indium.

| Parity | Threshold spacing (meV) | Threshold diameter (nm) |
|---|---|---|
| even | 1.78 | 4.75 |
| odd | 0.445 | 7.54 |

The threshold volumes differ by a factor 4 and the diameters by $4^{1/3}$. A particle of diameter 6 nm has $d=0.884$ meV, which lies between the thresholds. It has a mean-field gap if $N$ is even and none if $N$ is odd.

## What each route assumes

**Both routes** assume equal spacing, two spin states per level, one coupling for all pairs of levels, $T=0$, a chemical potential set by the mean electron number, and $\omega_c/\Delta_0\to\infty$ at fixed $d/\Delta_0$. For odd $N$, the lone electron occupies the level at $\varepsilon=0$.

**The first route** also assumes the product state and drops $-g\sum_j'v_j^4$ from its energy. The threshold is where the gap equation loses its solution.

**The second route** drops no interaction term, but replaces the interaction by an upper bound. The threshold is where a pair field stops lowering that bound. Because $W$ bounds the energy from above, a minimum at $\Delta=0$ does not prove that pair correlations vanish in the true ground state. Both thresholds mark the end of the mean-field gap.